Carter-Valensi Shell Growth and Its Ginstling-Brounshtein Limit

**1. A discrepancy that changes during the reaction**

Take a silicon sphere of radius 2000 nm in dry oxygen at 1473 K, with the rough rate constants given in section 7. A diffusion model that lets the oxide take up more room than the silicon it replaces gives 86.0 h for complete conversion. With equal volumes and the same constant for recession of the silicon, the time is 67.1 h, so the ratio is 1.28. At 10 % conversion the ratio is 2.15. A single corrected rate constant therefore cannot make the times of the equal-volume law agree over the whole reaction. The volume change enters the shape of the kinetic curve. In a plot of conversion against time the mismatch is easy to miss: with all its times scaled by 1.57, the equal-volume law stays within 0.03 in converted fraction. A good-looking fit can thus return a wrong rate constant.

**2. Geometry and assumptions**

A solid sphere, metal or silicon, has initial radius r0. At time t its unreacted core has radius r1 and the product shell reaches out to r2. One volume of consumed solid gives z volumes of product. The converted fraction is

α = 1 − (r1/r0)³.

The shell is dense and stays attached to the core. The product volume is z times the consumed volume, and a common factor 4π/3 cancels:

r2³ − r1³ = z(r0³ − r1³),

r2³ = z r0³ + (1 − z) r1³.   (1)

Insert r1³ = (1 − α)r0³. The bracket z + (1 − z)(1 − α) equals 1 + (z − 1)α, so

r2³ = r0³[1 + (z − 1)α].   (2)

Oxidant dissolves at the outer surface with fixed concentration C*, diffuses inward with constant diffusivity D, and reacts at the core so fast that its concentration there is zero. It is dilute, so its profile is taken as steady for the current radii. Section 8 examines this step.

**3. The rate law**

In a steady profile the same inward current Q crosses every sphere inside the shell:

Q = 4πr² D dc/dr.

Divide by 4πDr² and integrate from r1, where c = 0, to r2, where c = C*:

C* = (Q/4πD)(1/r1 − 1/r2),

Q = 4πDC* r1r2/(r2 − r1).

Let N be the number of oxidant molecules used per volume of solid consumed. The core loses volume at the rate −4πr1² dr1/dt, hence

−4πr1² N dr1/dt = 4πDC* r1r2/(r2 − r1).

Define k = DC*/N, an area per time. Division by 4πN and multiplication by (r2 − r1)/(r1r2) give

(r1 − r1²/r2) dr1 = −k dt.   (3)

At a given r1, a larger r2 makes the bracket larger. At fixed k, a more voluminous product therefore slows the reaction, because the oxidant has a longer way to go.

**4. Integration for unequal volumes**

The term r1²/r2 contains both radii. Differentiating (1) and dividing by 3 links them:

r2² dr2 = (1 − z) r1² dr1.

For z ≠ 1, division by (1 − z)r2 gives

r1² dr1/r2 = r2 dr2/(1 − z).

Both terms of (3) can now be integrated from the start, where r1 = r2 = r0:

(r1² − r0²)/2 − (r2² − r0²)/[2(1 − z)] = −kt.

Multiply by 2(z − 1). Since (z − 1)/(1 − z) = −1, the second term becomes positive:

(z − 1)(r1² − r0²) + (r2² − r0²) = −2(z − 1)kt,

(z − 1)r1² + r2² = z r0² − 2(z − 1)kt.

Divide by r0² and use r1²/r0² = (1 − α)^(2/3) together with (2):

[1 + (z − 1)α]^(2/3) + (z − 1)(1 − α)^(2/3) = z − 2(z − 1)kt/r0².   (4)

This is the Carter-Valensi equation. Solved for time it reads

G(α,z) = {z − [1 + (z − 1)α]^(2/3) − (z − 1)(1 − α)^(2/3)}/(z − 1) = 2kt/r0².   (5)

The law was tested against numerical integration of the shell resistance, which takes r2 from (1) but uses none of the integrations done by hand above. For z = 0.6, 1, 1.3, 2.2 and 3.5 and conversions of 0.1, 0.5, 0.9 and 0.999, the largest relative difference was 1.6×10⁻¹³. The case z = 1 used the limiting form derived next.

**5. The limit of equal volumes**

At z = 1, equation (4) says 1 = 1 and contains no time. Form (5) is 0/0. The limit must be taken before z is set to one. Write z = 1 + ε and expand at fixed α:

(1 + εα)^(2/3) = 1 + 2εα/3 − ε²α²/9 + O(ε³).

The numerator of (5) becomes

1 + ε − 1 − 2εα/3 + ε²α²/9 − ε(1 − α)^(2/3) + O(ε³).

The ones cancel, and division by ε leaves

G = 1 − 2α/3 − (1 − α)^(2/3) + εα²/9 + O(ε²).   (6)

For ε → 0 this is the Ginstling-Brounshtein equation:

1 − 2α/3 − (1 − α)^(2/3) = 2kt/r0².   (7)

Direct integration confirms it. At z = 1, (1) gives r2 = r0 at all times, and (3) integrates to

(r1² − r0²)/2 − (r1³ − r0³)/(3r0) = −kt.

Multiply by −2/r0²:

1 − r1²/r0² + (2/3)(r1³/r0³ − 1) = 2kt/r0².

Since r1³/r0³ − 1 = −α, this is (7). The correction εα²/9 in (6) is positive for z > 1, in agreement with the longer diffusion path.

**6. Beginning and end of the reaction**

*Thin shell.* For small α at fixed z, expand both powers in (5) to second order:

[1 + (z − 1)α]^(2/3) ≈ 1 + 2(z − 1)α/3 − (z − 1)²α²/9,

(1 − α)^(2/3) ≈ 1 − 2α/3 − α²/9.

In the numerator, the terms of order zero and one cancel. What remains is (z − 1)²α²/9 + (z − 1)α²/9 = z(z − 1)α²/9, so

G ≈ zα²/9.

The radii are r2 ≈ r0[1 + (z − 1)α/3] and r1 ≈ r0(1 − α/3). The thickness is X = r2 − r1 ≈ z r0 α/3, and therefore

X² ≈ z² r0² α²/9 = z r0² G = 2zkt.

A flat film obeys X² = Bt, so

B = 2zk.   (8)

One factor z arises because B describes product thickness, whereas k describes recession of the solid. A value of B measured on a flat film must be divided by 2z before it enters (5).

*Ratio of the two laws.* At z = 1 the thin-shell form is α²/9. At equal k, the ratio of Carter-Valensi time to Ginstling-Brounshtein time therefore starts at z. At α = 1 the two functions are

G(1,z) = (z − z^(2/3))/(z − 1),   G(1,1) = 1/3,

and the ratio ends at 3(z − z^(2/3))/(z − 1). For z = 2.266 these ends are 2.27 and 1.28. On 100 equally spaced conversions from 0.01 to 1, the ratio was found to fall at every step. This explains the numbers in section 1.

*Very voluminous product.* For z → ∞, G(1,z) → 1. The outer radius then moves far away, r1²/r2 drops out of (3), and ∫ r1 dr1 = r0²/2 sets the time. At fixed k, completion thus takes at most three times as long as at z = 1 within this model. At fixed B there is no such ceiling, since t = z r0²G/B.

*Last stage.* When r1 is much smaller than r2, (3) becomes r1 dr1 ≈ −k dt. With completion at time t_f,

r1² ≈ 2k(t_f − t).

The core radius shrinks ever faster, but the remaining volume, proportional to (t_f − t)^(3/2), disappears with vanishing slope.

**7. A silicon sphere**

The inputs are rough typical values for dry oxygen at 1 atm and 1473 K: B = 45000 nm²/h and densities of 2.33 g/cm³ for silicon and 2.20 g/cm³ for silica. Each silicon atom gives one SiO2 unit, so z is the ratio of molar volumes:

z = (60.083/2.20)/(28.085/2.33) = 2.266,

k = 45000/(2 × 2.266) = 9931 nm²/h.

At α = 0.5 the radii are

r1 = 2000 × 0.5^(1/3) = 1587 nm,

r2 = 2000 × 1.633^(1/3) = 2355 nm,

and the shell is 768 nm thick. The terms of G nearly cancel, so more digits are carried:

G = (2.26574 − 1.38665 − 1.26574 × 0.62996)/1.26574 = 0.0646,

t = 2000² × 0.0646/(2 × 9931) = 13.0 h.

Equation (7) with the same k gives 7.4 h. For α = 1, G = 0.427 and t = 86.0 h, or 3.6 days. After 24 h the converted fraction is 0.66. If z = 1 is put into (8) as well as into the kinetic law, completion comes out at 29.6 h. Against this, the full result is longer by the factor z × 1.28 = 2.9.

*Comparison with a flat film.* A flat film with the same B reaches 768 nm in 13.1 h, nearly the time found for the sphere. To see why, measure lengths in r0 and put u = 1 − r1. For small u, (1) gives

r2 = 1 + (z − 1)u − z(z − 1)u² + O(u³),

X = r2 − r1 = zu − z(z − 1)u² + O(u³).

The bracket in (3) is Xr1/r2, with r1/r2 = 1 − zu + O(u²). Hence

kt = ∫ [zu − z(2z − 1)u²] du = zu²/2 − z(2z − 1)u³/3.

Multiply by 2z and divide by X² = z²u²[1 − 2(z − 1)u]:

Bt/X² = 1 + [2(z − 1) − (2/3)(2z − 1)]u = 1 + (2/3)(z − 2)u.

The leading effect of curvature vanishes at z = 2, and silica lies close to that. The agreement at half conversion also needs higher terms: the linear term alone would make the sphere about 4 % slower, while the computed time is about 1 % shorter. Later the agreement is gradually lost: at α = 0.9 the flat film needs 60.4 h and the sphere 53.0 h. A flat film of 2627 nm, the final radius of the oxide sphere, needs 153 h.

**8. What the diffusion law leaves out**

*Reaction at the core.* Let the reaction consume k_s c1 molecules per area and time, where c1 is the concentration at the core. The same current passes through shell and reaction:

Q = 4πr1² k_s c1 = 4πD(C* − c1) r1r2/(r2 − r1).

Solve each equality for its concentration difference and add:

C* = (Q/4π)[1/(k_s r1²) + (r2 − r1)/(D r1r2)].

Insert Q = −4πr1²N dr1/dt and multiply by D dt/N:

k dt = −[D/k_s + r1 − r1²/r2] dr1.

The first term integrates to (D/k_s)(r0 − r1), and the others give r0²G/2 as before. Multiplication by 2z, with A = 2D/k_s, yields

Bt = z r0² G + zA(r0 − r1).   (9)

The two times add. In the flat limit z(r0 − r1) = X, and (9) becomes the linear-parabolic law X² + AX = Bt.

With A = 40 nm, the reaction adds 0.14 h at α = 0.1, which is 28 % of the diffusion time. At α = 0.9 it adds 2.2 h, or 4.1 %, and at completion 4.0 h, or 4.7 %. The share rises again because the diffusion term r1 − r1²/r2 vanishes with r1, while D/k_s = A/2 = 20 nm remains.

*Stored and carried oxidant.* One volume of solid becomes z volumes of product, so N = zN_ox, where N_ox is the number of oxidant molecules bound per volume of product. The dissolved amount is at most the fraction C*/N_ox of the bound amount. This fraction sets the scale of the quasi-steady error.

A diffusion calculation that kept storage, moving boundaries and product flow was run at z = 2.266 from α = 0.05 to 0.6. It took 1.95 % longer than (5) for k/D = 0.02 and 0.98 % longer for k/D = 0.01. The error is thus nearly proportional to k/D = C*/(zN_ox), and amounts to about 0.43 C*/N_ox over this range of conversion. In the example C* ≈ 5×10¹⁶ cm⁻³ and N_ox = 2.21×10²² cm⁻³. The coefficient depends on the range of conversion. As long as it is of order one, the relative error in time is of order 10⁻⁶.

*Stress in the shell.* New oxide forms at the core and pushes the older oxide outward. At constant density the radial velocity is v = q/r². Matching it to the moving outer surface and using section 4 and (3),

q = r2² dr2/dt = (z − 1)r1²|dr1/dt| = (z − 1)k r1r2/(r2 − r1).

Treat the oxide as a Newtonian liquid of viscosity η with mean tension T_m. The radial and tangential stresses, positive in tension, are

σ_r = T_m + 2η dv/dr = T_m − 4ηq/r³,

σ_t = T_m + 2ηv/r = T_m + 2ηq/r³.

Force balance requires dσ_r/dr + 2(σ_r − σ_t)/r = 0. With uniform T_m the terms are 12ηq/r⁴ and −12ηq/r⁴, so it holds. Neglecting the gas pressure, σ_r = 0 at r2 gives

T_m = 4ηq/r2³,

and the pressure on the core is

P = −σ_r(r1) = 4ηq(1/r1³ − 1/r2³).

For η ≈ 10¹² Pa s, half conversion gives T_m ≈ 5 MPa and P ≈ 12 MPa. Suppose that tension multiplies D by exp(T_m V_a/k_BT), with k_B the Boltzmann constant and T the temperature. As a scale for the activation volume V_a take one SiO2 unit, 0.0454 nm³. Then k_BT/V_a = 448 MPa, and both stresses are small beside it.

To first order each time step shortens by the fraction T_m V_a/k_BT. Since q dt = r2² dr2,

∫ T_m dt = 4η ∫ dr2/r2 = 4η ln(r2/r0).

At completion ln(r2/r0) = (ln z)/3, and the diffusion time shifts by

−(4ηV_a/k_BT)(ln z)/3 ≈ −0.7 h.

This is an estimate. T_m is large while the shell is very thin, where the first-order step fails, although its time integral is finite.

With constant viscosity, the core pressure grows without limit. Inserting q gives

P = 4η(z − 1)k (r1² + r1r2 + r2²)/(r1²r2²),

which tends to 4η(z − 1)k/r1² for a small core. It reaches 448 MPa at r1 = 183 nm, when α = 0.9992 and the diffusion law has 1.6 h left. If pressure hinders the core reaction with an activation volume of this size, 448 MPa lowers its rate constant by a factor e. A slower reaction also reduces the flow and hence the pressure, so with A = 40 nm this point is reached only at a core radius of about 155 nm. In the diffusion law, the shear stress at the core, 3ηq/r1³, is about 336 MPa at 183 nm. If the viscosity of the oxide falls under such shear, less pressure builds up. The computed end of the reaction is therefore less certain than the course up to 99.9 % conversion.

**9. Standing of the result for real particles**

The parameters are of the usual size for dry oxidation of silicon at this temperature, but B, A, dissolved oxygen and especially viscosity are rough. At fixed r0 and z the diffusion time scales as 1/B, so a 10 % error in B moves 86 h by about 10 %. An oxide density of 2.27 instead of 2.20 g/cm³ gives z = 2.196 and 82.7 h at the same B. The finite reaction rate raises the completion time from 86 h to about 90 h for A = 40 nm. The added time is proportional to A, which depends on crystal orientation, and a sphere exposes all orientations; A = 90 nm would add 9 h instead of 4 h. These figures leave out any slowing of the core reaction by pressure. If k_s falls as exp(−PV_a/k_BT) at constant viscosity, pressure adds about 0.4 h down to r1 = 183 nm, 2.9 h down to 10 nm and 4.4 h down to 1 nm. The added time keeps growing slowly, like ln ln(1/r1), so this model has no sharp completion time. With ten times the viscosity the addition down to 10 nm is about 26 h. The shift caused by tension is proportional to η. A viscosity ten times higher would make the first-order estimate about 7 h and would bring the core pressure into play much earlier. Relative to the diffusion time, the shift is proportional to ηk/(T r0²), so stress matters more for smaller particles. For r0 = 500 nm the shift is 13 % and the core pressure of the diffusion law reaches 448 MPa at α = 0.925; for r0 = 300 nm it exceeds 448 MPa from the start. The share of the core reaction also grows, as 1/r0. If η rises faster on cooling than k falls, stress gains weight at lower temperature and may then have to be included in the model. Crystallization of the oxide during several days at 1473 K could change D and the flow; its effect has not been sized.

For metals, (5) needs the same conditions: a dense shell in contact with the core, oxidant that diffuses inward with constant D and C*, a fast reaction at the core, and no cracks. Oxides that grow mainly by metal moving outward lie outside the derivation given here. If the shell cracks or a gap opens at the core, the diffusion path assumed in section 3 no longer exists, and a good fit of (5) to conversion data would not give a meaningful k. The complete set of values is in the numerical output below.

Values computed for the example and the checks

```
INPUTS (rough typical values, silicon in dry O2 at 1 atm)
temperature = 1473 K; initial radius r0 = 2000 nm
B = 45000 nm^2/h; A = 40 nm
densities Si, SiO2 = 2.33, 2.20 g/cm^3
molar masses Si, SiO2 = 28.085, 60.083 g/mol
dissolved O2 = 5.0e+16 cm^-3; viscosity = 1.0e+12 Pa s
DERIVED CONSTANTS
volume ratio z = 2.266
k = B/(2z) = 9931 nm^2/h
O2 per volume of oxide = 2.21e+22 cm^-3
diffusivity D = 2.76e-08 cm^2/s
final outer radius = 2627 nm
CONVERSION TABLE (CV Carter-Valensi, GB Ginstling-Brounshtein)
a = 0.1: r1 = 1931 nm, r2 = 2081 nm, shell = 150 nm
  G = 0.00250, GB function = 0.00116, ratio = 2.145
  time CV = 0.50 h, GB at same k = 0.23 h, flat film of same thickness = 0.50 h
  added by interface reaction = 0.14 h (27.7 % of CV)
a = 0.5: r1 = 1587 nm, r2 = 2355 nm, shell = 768 nm
  G = 0.06456, GB function = 0.03671, ratio = 1.759
  time CV = 13.00 h, GB at same k = 7.39 h, flat film of same thickness = 13.10 h
  added by interface reaction = 0.83 h (6.4 % of CV)
a = 0.9: r1 = 928 nm, r2 = 2577 nm, shell = 1649 nm
  G = 0.26296, GB function = 0.18456, ratio = 1.425
  time CV = 52.96 h, GB at same k = 37.17 h, flat film of same thickness = 60.40 h
  added by interface reaction = 2.16 h (4.1 % of CV)
a = 1.0: r1 = 0 nm, r2 = 2627 nm, shell = 2627 nm
  G = 0.42716, GB function = 0.33333, ratio = 1.281
  time CV = 86.03 h, GB at same k = 67.13 h, flat film of same thickness = 153.34 h
  added by interface reaction = 4.03 h (4.7 % of CV)
completion time CV = 3.58 days
GB completion if z = 1 is also put in B = 2zk: 29.63 h
converted fraction after 24 h (CV) = 0.661
NEGLECTED EFFECTS
transient test: time excess = 1.951 % at k/D = 0.02, 0.982 % at k/D = 0.01
excess / (C/N_ox) = 0.433
C/N_ox in example = 2.27e-06; time error = 9.8e-07
volume of one SiO2 unit = 0.0454 nm^3
pressure scale kT/volume = 448 MPa
mean shell tension at a = 0.5: 5.21 MPa
core pressure at a = 0.5: 11.80 MPa
completion time shift by tension (first order) = -0.68 h
core pressure reaches the scale at r1 = 183 nm, a = 0.99923
CV time left at that point = 1.61 h
CHECK
largest relative gap, law against quadrature = 1.6e-13
```
